# Choosing the Gaussian broadening width for interface-trap conductance spectra: test program

```python
# Interface-trap conductance of a MOS capacitor with Gaussian surface potential.
# Result under test:  Gp/omega = q D F(x, sigma),  x = ln(omega tau),
#   F = integral of g(x - v) times a normal density in v of deviation sigma,
#   g(x) = exp(-x) ln(1 + exp(2x)) / 2,
# and the recovery of D, tau, sigma from peak height, position and width.
# D: trap density (1/cm2/eV); tau: capture time at the mean surface potential;
# sigma: deviation of band bending in units of kT/q; v: local deviation (kT/q).
# Lengths are in cm and capacitances in F/cm2 unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import digamma, polygamma

q = const.e
eps0 = const.epsilon_0 / 100.0            # F/cm

# ---------- model function and its shape table ----------
t_nodes = np.linspace(-8, 8, 201)
t_weights = np.exp(-t_nodes**2 / 2)
t_weights /= t_weights.sum()


def g(x):
    return 0.5 * np.exp(-x) * np.logaddexp(0, 2 * x)


def g_slope(x):
    return -g(x) + 0.5 / np.cosh(x)


def F(x, sigma):
    return g(np.asarray(x)[..., None] - sigma * t_nodes) @ t_weights


def F_slope(x, sigma):
    return g_slope(x - sigma * t_nodes) @ t_weights


def shape(sigma):
    """Peak position in x, peak height, full width at half height in x."""
    xp = brentq(F_slope, 0.0, 2.0, args=(sigma,))
    top = float(F(xp, sigma))

    def excess(x):
        return float(F(x, sigma)) - top / 2
    reach = 5 + 3 * sigma
    return xp, top, brentq(excess, xp, xp + reach) - brentq(excess, xp - reach, xp)


sigma_table = np.linspace(0, 5, 501)
xp_table, top_table, width_table = np.array([shape(s) for s in sigma_table]).T
assert np.all(np.diff(width_table) > 0)   # width determines sigma uniquely


# ---------- reading a sampled spectrum and inverting it ----------
def read_out(omega, spectrum):
    """Height, angular frequency and ln-width from a fit to the upper peak."""
    keep = spectrum > 0.3 * spectrum.max()
    lw = np.log(omega[keep])
    fit = np.polynomial.Polynomial.fit(lw, np.log(spectrum[keep]), 8)
    fine = np.linspace(lw[0], lw[-1], 20001)
    values = np.exp(fit(fine))
    p = int(np.argmax(values))
    low = fine[:p][values[:p] < values[p] / 2][-1]
    high = fine[p:][values[p:] < values[p] / 2][0]
    return values[p], np.exp(fine[p]), high - low


def recover(omega, spectrum):
    """D (1/cm2/eV), tau (s), sigma from Gp/omega in F/cm2."""
    height, omega_p, width = read_out(omega, spectrum)
    if not width_table[0] <= width <= width_table[-1]:
        raise ValueError("peak width lies outside the model table")
    sigma = np.interp(width, width_table, sigma_table)
    top = np.interp(sigma, sigma_table, top_table)
    xp = np.interp(sigma, sigma_table, xp_table)
    return height / (q * top), np.exp(xp) / omega_p, sigma


# ---------- explicit sum over trap levels and patches ----------
level = np.arange(-45, 45.01, 0.25)       # (E - E_F)/kT
occupancy = 1 / (1 + np.exp(level))
patch_t = np.linspace(-7, 7, 141)
patch_w = np.exp(-patch_t**2 / 2)
patch_w /= patch_w.sum()


def level_sum(omega, tau, slope=0.0):
    """Complex trap capacitance of one patch divided by q D."""
    weight = np.exp(slope * level) * occupancy * (1 - occupancy) * 0.25
    return (1 / (1 + 1j * np.outer(omega * tau, occupancy))) @ weight


def summed_spectrum(omega, tau, sigma, slope=0.0):
    """Gp/(omega q D), all patches sharing one ac surface potential."""
    total = np.zeros(len(omega))
    for t, w in zip(patch_t, patch_w):
        v = sigma * t
        part = level_sum(omega, tau * np.exp(-v), slope)
        total += -w * np.exp(slope * v) * part.imag
    return total


# ---------- example: n-type germanium under Al2O3, rough typical values ----------
T = 200.0
kT = const.k * T / q                      # eV
donors = 1e16                             # 1/cm3
bending = 0.16                            # eV, mean upward band bending
s_volt = 0.030                            # V, deviation of the band bending
D_in = 5e11                               # 1/cm2/eV
cross_in = 1e-15                          # cm2
eps_ge, eps_ox, t_ox = 16 * eps0, 8 * eps0, 8e-7
m_long, m_trans, m_hole = 1.6, 0.08, 0.3  # units of the electron mass
gap = {200.0: 0.70, 300.0: 0.66}          # eV
m_valley = (m_long * m_trans**2) ** (1 / 3)
m_speed = 3 / (1 / m_long + 2 / m_trans)


def band_density(mass, temp):
    arg = 2 * np.pi * mass * const.m_e * const.k * temp / const.h**2
    return 2 * arg**1.5 * 1e-6            # 1/cm3


def thermal_speed(mass, temp):
    return 100 * np.sqrt(3 * const.k * temp / (mass * const.m_e))


def hole_ratio(temp, bend):
    """Intrinsic density and surface hole-to-electron ratio."""
    e = const.k * temp / q
    nc = 4 * band_density(m_valley, temp)
    ni = np.sqrt(nc * band_density(m_hole, temp)) * np.exp(-gap[temp] / (2 * e))
    return ni, (ni / (donors * np.exp(-bend / e))) ** 2


sigma_in = s_volt / kT
n_surface = donors * np.exp(-bending / kT)
tau_in = 1 / (cross_in * thermal_speed(m_speed, T) * n_surface)
C_ox = eps_ox / t_ox
freq = np.logspace(np.log10(20), np.log10(2e6), 51)
omega = 2 * np.pi * freq

# ---------- test: linear response of one level from the nonlinear rate law ----------
f0, w_drive, u_drive = 0.3, 3.0, 1e-3     # time in units of tau
period = 2 * np.pi / w_drive


def rate(t, y):
    return np.exp(u_drive * np.sin(w_drive * t)) * (1 - y) - (1 - f0) / f0 * y


times = 12 * period + np.arange(400) * period / 400
run = solve_ivp(rate, (0, 13 * period), [f0], method="DOP853", t_eval=times,
                rtol=1e-11, atol=1e-13, max_step=period / 40)
response = 2j * np.mean(run.y[0] * np.exp(-1j * w_drive * times)) / u_drive
expected = f0 * (1 - f0) / (1 + 1j * w_drive * f0)
assert abs(response / expected - 1) < 1e-4

# ---------- test: continuum admittance and convolution against explicit sums ----------
wt = omega * tau_in
closed = np.log(1 + 1j * wt) / (1j * wt)
assert np.max(abs(level_sum(omega, tau_in) / closed - 1)) < 1e-7
unit_spectrum = summed_spectrum(omega, tau_in, sigma_in)
assert np.max(abs(unit_spectrum / F(np.log(wt), sigma_in) - 1)) < 1e-6

# ---------- test: area, centroid, variance, also with D rising as exp(E/E0) ----------
E0 = 0.1                                  # eV
slope_in = kT / E0
x_wide = np.arange(-25, 32.01, 0.2)
for a in (0.0, slope_in):
    y = summed_spectrum(np.exp(x_wide), 1.0, sigma_in, a)
    area = trapezoid(y, x_wide)
    centre = trapezoid(y * x_wide, x_wide) / area
    spread = trapezoid(y * (x_wide - centre) ** 2, x_wide) / area
    factor = np.exp(a**2 * sigma_in**2 / 2) / np.sinc(a)
    centre_law = a * sigma_in**2 + digamma(2) - digamma(1 - a)
    spread_law = (polygamma(1, 1 - a) - polygamma(1, 2)
                  + np.pi**2 / 4 + sigma_in**2)
    assert abs(area / (np.pi / 2 * factor) - 1) < 1e-5
    assert abs(centre - centre_law) < 1e-4
    assert abs(spread / spread_law - 1) < 1e-4
centre_tilted = centre

# ---------- test: log-concavity, hence a single peak ----------
x_log = np.arange(-8, 8.01, 0.1)
assert np.all(np.diff(np.log(g(x_log)), 2) < 0)
assert np.all(np.diff(np.log(F(x_log, sigma_in)), 2) < 0)

# ---------- test: round trips; 2% allows for the polynomial read-out ----------
omega_test = np.exp(np.arange(-14, 16, np.log(10) / 10)) / tau_in
for s_test in (1.0, sigma_in, 3.0):
    got = recover(omega_test, q * D_in * summed_spectrum(omega_test, tau_in, s_test))
    assert np.allclose(got, (D_in, tau_in, s_test), rtol=0.02, atol=0)


# ---------- full device: every patch has its own insulator capacitance ----------
def semiconductor_capacitance(u):
    """Majority carriers and donors; u = surface potential in kT/q."""
    prefactor = np.sqrt(eps_ge * q * donors / (2 * kT))
    return prefactor * abs(np.expm1(u)) / np.sqrt(np.expm1(u) - u)


def strip_insulator(w, admittance, c_ox):
    """Gp/omega from measured conductance and capacitance."""
    gm, cm = admittance.real, admittance.imag / w
    return w * c_ox**2 * gm / (gm**2 + w**2 * (c_ox - cm) ** 2)


def device_spectrum(sigma, c_ox, r_area=0.0):
    total = np.zeros(len(omega), complex)
    for t, weight in zip(patch_t, patch_w):
        v = sigma * t
        c_patch = (q * D_in * level_sum(omega, tau_in * np.exp(-v))
                   + semiconductor_capacitance(-bending / kT + v))
        total += weight * 1j * omega / (1 / c_patch + 1 / c_ox)
    return strip_insulator(omega, 1 / (1 / total + r_area), c_ox)


uniform = device_spectrum(0.0, C_ox)
assert np.max(abs(uniform / (q * D_in * g(np.log(wt))) - 1)) < 1e-6
spectrum = q * D_in * unit_spectrum
assert np.max(abs(device_spectrum(sigma_in, 1000 * C_ox) / spectrum - 1)) < 0.01

# ---------- border traps reached by tunnelling ----------
barrier, m_tunnel, N_border = 2.0, 0.3, 1e18   # eV, electron masses, 1/cm3/eV
kappa = np.sqrt(2 * m_tunnel * const.m_e * barrier * q) / const.hbar / 100
decay = 1 / (2 * kappa)                   # cm; time grows as exp(depth/decay)
depth = np.linspace(0, t_ox / decay, 641)


def border_sum(x):
    return trapezoid(F(np.asarray(x)[:, None] + depth, sigma_in), depth, axis=1)


assert abs(border_sum([-25.0])[0] / (np.pi / 2) - 1) < 1e-3
border = q * N_border * decay * border_sum(np.log(wt))

# ---------- inversion of the example and of the neglected effects ----------
height, omega_p, width = read_out(omega, spectrum)
D_out, tau_out, sigma_out = recover(omega, spectrum)
assert np.allclose((D_out, tau_out, sigma_out), (D_in, tau_in, sigma_in), rtol=0.02,
                   atol=0)
D_naive = height / (q * top_table[0])
tau_naive = np.exp(xp_table[0]) / omega_p
D_area = trapezoid(spectrum, np.log(omega)) / (np.pi / 2 * q)

rng = np.random.default_rng(7)
noisy = np.array([recover(omega, spectrum * (1 + 0.01 * rng.standard_normal(51)))
                  for _ in range(400)])
scatter = 100 * noisy.std(axis=0) / np.array([D_in, tau_in, sigma_in])

r_area = 5e-3                             # ohm cm2
tilted = q * D_in * summed_spectrum(omega, tau_in, sigma_in, slope_in)
cases = {
    "separate ac potentials": device_spectrum(sigma_in, C_ox),
    "same + series resistance": device_spectrum(sigma_in, C_ox, r_area),
    "D rising as exp(E/E0)": tilted,
    "border traps added": spectrum + border,
}

# ---------- printed numbers ----------
print("Shape table: sigma, omega_p*tau, height h, width (decades)")
for i in range(0, 401, 100):
    print(f"  {sigma_table[i]:.0f}  {np.exp(xp_table[i]):.3f}  {top_table[i]:.4f}"
          f"  {width_table[i] / np.log(10):.3f}")
print(f"Temperature {T:.0f} K, kT = {1000 * kT:.3f} meV")
print(f"Donors {donors:.1e} cm-3, mean band bending {bending:.2f} eV")
print(f"Al2O3 thickness {t_ox * 1e7:.0f} nm, C_ox = {C_ox * 1e6:.3f} uF/cm2")
print(f"Thermal speed {thermal_speed(m_speed, T):.3e} cm/s")
print(f"Surface electron density {n_surface:.3e} cm-3")
print(f"Input D = {D_in:.2e} cm-2 eV-1, q D = {q * D_in * 1e9:.2f} nF/cm2")
print(f"Input cross-section {cross_in:.1e} cm2, tau = {tau_in * 1e6:.2f} us")
print(f"Input fluctuation {1000 * s_volt:.1f} mV, sigma = {sigma_in:.4f}")
print(f"Sweep {freq[0]:.0f} Hz to {freq[-1] / 1e6:.1f} MHz, {len(freq)} points")
print(f"Peak height Gp/omega = {height * 1e9:.3f} nF/cm2")
print(f"Peak frequency = {omega_p / (2 * np.pi) / 1000:.3f} kHz")
print(f"Width = {width:.4f} in ln(omega) = {width / np.log(10):.4f} decades")
print(f"Table at this width: h = {np.interp(sigma_out, sigma_table, top_table):.4f}, "
      f"x_p = {np.interp(sigma_out, sigma_table, xp_table):.4f}")
print(f"Recovered D = {D_out:.4e} cm-2 eV-1")
print(f"Recovered tau = {tau_out * 1e6:.3f} us")
print(f"Recovered sigma = {sigma_out:.4f}, fluctuation {1000 * kT * sigma_out:.3f} mV")
print(f"Ignoring fluctuations: D = {D_naive:.3e} cm-2 eV-1, "
      f"tau = {tau_naive * 1e6:.2f} us")
print(f"D from area inside the sweep = {D_area:.3e} cm-2 eV-1")
print(f"Scatter for 1% noise: D {scatter[0]:.2f} %, tau {scatter[1]:.2f} %, "
      f"sigma {scatter[2]:.2f} %")
for label, mass in (("speed mass", m_speed), ("valley density mass", m_valley)):
    cross = 1 / (tau_out * thermal_speed(mass, T) * n_surface)
    print(f"Cross-section with {label} {mass:.3f} m_e: {cross:.3e} cm2")
print("Neglected effects: recovered D (cm-2 eV-1), tau (us), fluctuation (mV)")
for label, data in cases.items():
    d, tau, s = recover(omega, data)
    print(f"  {label}: {d:.3e}, {tau * 1e6:.2f}, {1000 * kT * s:.2f}")
print(f"Series resistance used {r_area * 1000:.1f} mohm cm2; E0 = {E0:.2f} eV")
print(f"Slope a = kT/E0 = {slope_in:.4f}; centroid {centre_tilted:.4f} instead of 1")
print(f"Border traps {N_border:.1e} cm-3 eV-1, decay length {decay * 1e7:.4f} nm")
print(f"Border-trap part at the peak: "
      f"{100 * np.interp(np.log(omega_p), np.log(omega), border) / height:.2f} %")
for temp in (200.0, 300.0):
    ni, ratio = hole_ratio(temp, bending)
    deep = hole_ratio(temp, bending + 2 * s_volt)[1]
    print(f"{temp:.0f} K: n_i = {ni:.2e} cm-3, holes/electrons at surface {ratio:.2e},"
          f" 2 deviations deeper {deep:.2e}")
depletion = np.sqrt(2 * eps_ge * bending / (q * donors))
C_s = semiconductor_capacitance(-bending / kT)
print(f"Depletion width {depletion * 1e7:.1f} nm, capacitance {C_s * 1e9:.2f} nF/cm2")
print(f"Insulator field from depletion charge "
      f"{q * donors * depletion / eps_ox / 1e6:.4f} MV/cm")
print(f"Degeneracy ratio donors/N_c = {donors / (4 * band_density(m_valley, T)):.2e}")
print("OK")
```

It prints:

```
Shape table: sigma, omega_p*tau, height h, width (decades)
  0  1.980  0.4024  1.457
  1  2.222  0.3259  1.879
  2  2.426  0.2370  2.661
  3  2.535  0.1797  3.545
  4  2.596  0.1428  4.477
Temperature 200 K, kT = 17.235 meV
Donors 1.0e+16 cm-3, mean band bending 0.16 eV
Al2O3 thickness 8 nm, C_ox = 0.885 uF/cm2
Thermal speed 2.787e+07 cm/s
Surface electron density 9.293e+11 cm-3
Input D = 5.00e+11 cm-2 eV-1, q D = 80.11 nF/cm2
Input cross-section 1.0e-15 cm2, tau = 38.61 us
Input fluctuation 30.0 mV, sigma = 1.7407
Sweep 20 Hz to 2.0 MHz, 51 points
Peak height Gp/omega = 20.565 nF/cm2
Peak frequency = 9.831 kHz
Width = 5.6294 in ln(omega) = 2.4448 decades
Table at this width: h = 0.2567, x_p = 0.8690
Recovered D = 5.0002e+11 cm-2 eV-1
Recovered tau = 38.604 us
Recovered sigma = 1.7408, fluctuation 30.002 mV
Ignoring fluctuations: D = 3.190e+11 cm-2 eV-1, tau = 32.06 us
D from area inside the sweep = 4.841e+11 cm-2 eV-1
Scatter for 1% noise: D 0.30 %, tau 3.24 %, sigma 0.63 %
Cross-section with speed mass 0.117 m_e: 1.000e-15 cm2
Cross-section with valley density mass 0.217 m_e: 1.362e-15 cm2
Neglected effects: recovered D (cm-2 eV-1), tau (us), fluctuation (mV)
  separate ac potentials: 5.000e+11, 42.78, 29.87
  same + series resistance: 5.010e+11, 42.76, 29.96
  D rising as exp(E/E0): 5.470e+11, 17.95, 31.58
  border traps added: 5.710e+11, 44.93, 33.05
Series resistance used 5.0 mohm cm2; E0 = 0.10 eV
Slope a = kT/E0 = 0.1723; centroid 1.8480 instead of 1
Border traps 1.0e+18 cm-3 eV-1, decay length 0.1260 nm
Border-trap part at the peak: 7.92 %
200 K: n_i = 5.34e+09 cm-3, holes/electrons at surface 3.30e-05, 2 deviations deeper 3.48e-02
300 K: n_i = 1.85e+13 cm-3, holes/electrons at surface 8.13e-01, 2 deviations deeper 8.44e+01
Depletion width 168.2 nm, capacitance 89.15 nF/cm2
Insulator field from depletion charge 0.0380 MV/cm
Degeneracy ratio donors/N_c = 1.81e-03
OK
```
